\section*{Why mixed-space phonon interpolation is exact on the grid but distorts between, part 2}

A periodic supercell of a polar insulator yields force constants $\Phi^{\rm SC}(\mathbf r)$ without the macroscopic field. The mixed-space method adds the constant $C^{\rm na}(\hat{\mathbf q})/N^3$, with $\mathbf q$ in the first zone, to each of them in an $N\times N\times N$ supercell before the Fourier sum; plain interpolation omits it. The method is exact at commensurate $\mathbf q$ and in the limit $\mathbf q\to0$ along each direction. How large is its error elsewhere?

The model has the CsCl structure, charges $\pm Z$ and lattice constant $a=1$ until the example. The force-constant matrix is $C=S\pm c\,T$, with $+$ for same-sublattice and $-$ for cross pairs, $S$ the short-range part, $T$ the dipole sum and $c=Z^2e^2/(4\pi\epsilon_0\epsilon_\infty a^3)$. With $f_{ab}=\hat q_a\hat q_b$, $C^{\rm na}=\pm4\pi cf$; $T^{\rm an}$ is $T$ without its $\mathbf G=0$ term $4\pi f$. For both pairs
\[
T_{ab}(\mathbf q\to0)=4\pi\big(f_{ab}-\tfrac13\delta_{ab}\big).
\]

The shortest images of a pair fill a cube of side $N$, equally short ones sharing the weight. The constant adds $4\pi f_{ab}K_{\mathbf d}(\mathbf q)$ to $T_{ab}$, where $K_{\mathbf d}$ is a product of three one-dimensional kernels, for midpoint (M) or trapezoid (T) weights:
\[
k_{\rm M}(x)=\frac{\sin(Nx/2)}{N\sin(x/2)},\qquad k_{\rm T}(x)=k_{\rm M}(x)\cos(x/2).
\]
For even $N$ same pairs are trapezoidal and cross pairs midpoint; odd $N$ swaps them.

$\Delta$ denotes mixed minus exact. On a cube axis, $\mathbf q=(x,0,0)$, the error falls exponentially with $N$; for cross pairs and even $N$, $\Delta T_{xx}\approx64\pi^2e^{-\pi(N+1)}\sin\frac{Nx}{2}\sin\frac x2$. Off the axes, put $\mathbf q=2\pi\mathbf s/N$. As $N\to\infty$ at fixed $\mathbf s$, $\Delta T\to4\pi E(\mathbf s)$, independent of $N$ because $f$ depends on direction alone. For $s_3=0$, with $\operatorname{sinc}s=\sin\pi s/(\pi s)$ and $s^2=s_1^2+s_2^2$,
\begin{align}
E_{xy}={}&\frac{s_1s_2}{s^2}\operatorname{sinc}s_1\operatorname{sinc}s_2-\frac{s_1^2\sin\pi s_2}{s^2\sinh\pi s_1}\nonumber\\
&-\sin\pi s_1\sum_{b\ne0}\frac{b^2\operatorname{sinc}(s_2-b)}{(b^2+s_1^2)\sinh\pi b}.
\label{E}
\end{align}
On $[110]$ the eigenvalues of $E$ are $+E_{xy}$ for LO and $-E_{xy}$ for in-plane TO.

\subsection*{Curvature of the optical branches}

For $s\ll1$ the first term of Eq.~\eqref{E} is $f_{xy}[1-\pi^2s^2/6]$. In the second, $\sin\pi s_2/\sinh\pi s_1=(s_2/s_1)[1-\pi^2s_2^2/6-\pi^2s_1^2/6]$, which makes it the same expression, so the two cancel through $O(s^2)$. In the third, $\operatorname{sinc}(s_2-b)\approx(-1)^{b+1}s_2/b$; this and $\sinh\pi b$ are both odd in $b$, so $\pm b$ add:
\begin{equation}
E_{xy}\approx\gamma s_1s_2,\qquad\gamma=2\pi\sum_{b\ge1}\frac{(-1)^b}{b\sinh\pi b}=-0.5327 .
\end{equation}
With $s_i=Nq_i/2\pi$ this is $\Delta T_{xy}=\gamma N^2q_xq_y/\pi$. The value at $\Gamma$ is right, but the spurious curvature grows as $N^2$ over a range $q\ll2\pi/N$ that shrinks as $1/N$. The lattice coefficient, averaged over the two pairs, is $-0.5576$, $-0.5341$, $-0.5329$ for $N=8,32,64$.

\subsection*{Sound velocities}

In a long acoustic wave both atoms move by the same $\mathbf u$, and the Coulomb part acting on each is $c\,(T_{\rm same}-T_{\rm cross})\mathbf u$. The common error $4\pi E$ cancels, and what is left is the difference between two kinds of weights. Write $\Phi^{\rm SC}$ now for the supercell dipole tensor and expand $\cos\mathbf q\cdot\mathbf r$ at fixed direction. The zeroth orders are equal for both pairs. For even $N$ the second order is $-\tfrac12(\mathrm{Trap}-\mathrm{Mid})[g]$, with $g=(\Phi^{\rm SC}_{ab}+4\pi f_{ab}/N^3)(\mathbf q\cdot\mathbf r)^2$. Divide the cube into unit cells centred on the midpoint sites. The trapezoid sum is the sum over cells of the average of the eight corners, and Taylor expansion gives corner average minus centre value $=\tfrac18\nabla^2g$ plus fourth derivatives. Outside a fixed region around the origin $g$ is smooth, and the cells add up to $\tfrac18$ of the flux of $\nabla g$ through the cube surface minus the flux through the inner surface.

The exact coefficient has the same form, with the bare tensor times a smooth distant cutoff. The cutoff is harmless here: it smears the $\mathbf G=0$ term, which cancels between the pairs, and leaves the analytic terms unchanged in the limit. The inner region and inner flux agree in the two sums as $N\to\infty$, and the cutoff leaves no outer flux. Therefore
\begin{equation}
\Delta(T_{\rm same}-T_{\rm cross})_{ab}=-\tfrac12\cdot\tfrac18\oint\partial_ng\,dA .
\end{equation}
Since $\Phi^{\rm SC}=N^{-3}\varphi(\mathbf r/N)$, $\partial_ng$ scales as $N^{-2}$ on an area $N^2$, and the flux is independent of $N$. It is evaluated on the unit cube as $\int\nabla^2g$, with $\varphi_{ab}=4\pi\sum_{\mathbf k\ne0}(k_ak_b/k^2)e^{-i\mathbf k\cdot\mathbf x}$, $\mathbf k\in2\pi\mathbb Z^3$. This has zero mean and obeys $\nabla^2\varphi_{ab}=4\pi\partial_a\partial_b\delta(\mathbf x)$, because $\delta=\sum_{\mathbf k}e^{-i\mathbf k\cdot\mathbf x}$.

For $ab=xy$, $\varphi$ is odd in $x$ and $y$, so only $2q_xq_y\,xy$ of $(\mathbf q\cdot\mathbf x)^2$ survives, and
\begin{equation}
\int\nabla^2(xy\,\varphi_{xy})=4\pi\int xy\,\partial_x\partial_y\delta+2\int(y\partial_x+x\partial_y)\varphi_{xy}=4\pi+0,
\end{equation}
the last integral vanishing by periodicity. This gives $8\pi q_xq_y$. The constant gives $4\pi f_{xy}\nabla^2(\mathbf q\cdot\mathbf x)^2=4\pi f_{xy}\cdot2q^2=8\pi q_xq_y$ as well. For $ab=xx$, parity keeps $q_c^2x_c^2$. For $c=x$ the three parts of the Laplacian are $4\pi\int x^2\partial_x^2\delta=8\pi$, $2\int\varphi=0$, and $4\int x\,\partial_x\varphi=4\bar\varphi$, with $\bar\varphi=4\pi\sum_{k\ne0}e^{-ik/2}=-4\pi$ the average over the face $x=\tfrac12$ (the full sum is a delta comb, zero there, less the $k=0$ term). They total $-8\pi q_x^2$. For $c=y,z$ all three vanish, the face average because it keeps only $k_x=0$. The constant contributes $+8\pi q_x^2$ and cancels the rest, in agreement with the axis result. For odd $N$ the weights swap and the sign reverses:
\begin{equation}
\Delta(T_{\rm same}-T_{\rm cross})_{ab}\to-(-1)^N\pi q_aq_b\ \ (a\ne b),\qquad0\ \ (a=b).
\end{equation}
Half of the off-diagonal error comes from the constant and half is present in plain interpolation. In units of $\pi q_xq_y$ the lattice gives $-0.960$, $+0.975$, $-0.999$, $+0.999$ for $N=4,5,32,33$, and $-0.460$, $+0.475$, $-0.499$, $+0.499$ without the constant.

Adding the forces on both atoms, with $M$ the cell mass, the shift of $M\omega^2$ is the eigenvalue of $2c\,\Delta(T_{\rm same}-T_{\rm cross})$; the coupling to optical modes is $O(q^2)$ and enters $\omega^2$ at $O(q^4)$. Along $[110]$, $q_xq_y=q^2/2$, and with $a$ restored $\rho v^2=M\omega^2/(a^3q^2)$, so
\begin{equation}
\Delta(\rho v^2)=\mp(-1)^N\pi c/a
\end{equation}
for LA (upper sign) and TA$[1\bar10]$ (lower sign). The limits do not commute: the slope at $\Gamma$ stays wrong as $N\to\infty$, within $q\ll2\pi/(Na)$. The constant $\pi$ belongs to this structure and this weighting.

\subsection*{The zone face}

The exact same-pair $T_{xy}$ is periodic and odd in $q_x$, so it vanishes at $q_x=\pi$; the plain interpolant has both properties too. The added term has $f_{xy}$ of opposite sign at $q_x=\pm\pi$. For even $N$ the value does not jump, since $\sin(N\pi/2)=0$ makes both kernels vanish; but the cross-pair kernel vanishes only linearly there, so a kink in the cross-pair term remains. For odd $N$, $k_{\rm M}(\pi)=\pm1/N$, so the same-pair $T^{\rm mix}_{xy}=4\pi f_{xy}K\ne0$ and jumps across the face, while the cross-pair term has a kink. At $\mathbf q=(\pi,0.7,0)$, $N=3$, it is $-0.750\,a^{-3}$, and the reversed sign at $q_x=-\pi$ was tested. The two sides of the face are mirror images, so the frequencies stay continuous; the jump is in the matrix element and the polarization vectors.

\subsection*{The numbers}

Take $a=4$~\AA, masses $100$ and $30$~u, $Z=1$, $\epsilon_\infty=2$, nearest-neighbour springs $k_L=12$ and $k_T=2$~N/m, and a central second-neighbour spring $k_2=4$~N/m. Then $S_{\rm same}=k_0\delta_{ab}+2k_2(1-\cos q_aa)\delta_{ab}$ with $k_0=\tfrac83(k_L+2k_T)=42.667$~N/m (the $s$ of the numerical output below), and $S_{\rm cross}=-\sum_{\mathbf d}[k_T\delta_{ab}+(k_L-k_T)f_{ab}(\hat{\mathbf d})]\cos\mathbf q\cdot\mathbf d$ over eight neighbours. The springs fit inside the supercell and are interpolated without error (tested for $N=4$), so all error is dipolar. They are not rotationally invariant, so $\rho v^2$ is to be read as a long-wave coefficient of the model. ``Exact'' means the unit-cell Ewald result of this model.

As $\mathbf q\to0$ the blocks are $\pm(k_0+cT)$, and the optical eigenvalue is $\omega^2=(k_0+cT)/\mu$, with $\mu=23.077$~u and $4\pi c=22.650$~N/m. Thus $\mu\omega_{\rm TO}^2=42.667-22.650/3=35.117$~N/m and $\mu\omega_{\rm LO}^2=42.667+2(22.650)/3=57.767$~N/m, that is $160.71$~cm$^{-1}$ ($4.818$~THz) and $206.12$~cm$^{-1}$ ($6.179$~THz).

On $[100]$ at the first midpoint, $N=4$, the LO mode is $206.5009$~cm$^{-1}$ exact and $206.5010$~cm$^{-1}$ mixed. On $[110]$ at $s_1=s_2=\tfrac12$ the limiting shift is $4\pi cE_{xy}=22.650\times(-0.07227)=-1.637$~N/m, or $7.2\%$ of the LO--TO splitting in $\omega^2$. Then
\begin{align}
\Delta\omega_{\rm LO}&=206.12\,\big[\sqrt{1-1.637/57.767}-1\big]=-2.94\ \text{cm}^{-1},\\
\Delta\omega_{\rm TO}&=160.71\,\big[\sqrt{1+1.637/35.117}-1\big]=+3.70\ \text{cm}^{-1}.
\end{align}
The lattice LO errors are $-3.96$, $-3.20$, $-3.01$, $-2.95$~cm$^{-1}$ for $N=4,8,16,64$, and the TO errors $+4.77$, $+3.98$, $+3.77$, $+3.71$~cm$^{-1}$. For $N=64$ the true LO dispersion from $\Gamma$ to that point is $206.10-206.12=-0.02$~cm$^{-1}$, so the dip to $203.16$~cm$^{-1}$ is almost wholly artificial. This point is not the worst case: for $N=16$ the longitudinal same-pair value of $\Delta T/4\pi$ is $-0.108$ at $\mathbf s=(\tfrac12,\tfrac12,\tfrac12)$ on $[111]$, against $-0.075$ at the first midpoint of $[110]$.

For sound, $\pi c/a=\pi(1.8024\ \text{N/m})/(4\times10^{-10}\ \text{m})=14.16$~GPa. For $N=4$ the shift is $0.960\times14.16=13.59$~GPa: LA falls from $47.12$ to $33.53$~GPa, by $29\%$ of its exact value, and TA rises from $32.53$ to $46.12$~GPa. The velocities go from $3738$ and $3106$~m/s to $3153$ and $3698$~m/s, so the longitudinal wave becomes slower than the TA$[1\bar10]$ wave. For $N=5$ they are $4250$ and $2356$~m/s, and for $N=32$ and $33$ the LA shift is $-14.14$ and $+14.14$~GPa. For $N=4$ the LA velocity is thus wrong by $16\%$ of its exact value, and the LO frequency at the first midpoint of $[110]$ by $2.0\%$ of its exact value.

\subsection*{Scope}

Exactness on the grid and at $\Gamma$ needs only weights that sum to one and a correct $C^{\rm na}$. The axis result and Eq.~\eqref{E} need a product kernel, which holds for a cubic supercell of this lattice; for other shapes $K_{\mathbf d}$ must be worked out anew, although the scaling argument, a direction-dependent function sampled on a grid, is unchanged. The Gonze--Lee scheme subtracts the dipole part $\pm cT(\mathbf q_j)$ from every sample with $j\ne0$ and, because the sample at $\Gamma$ has no macroscopic field, only $\pm cT^{\rm an}(0)$ there. It interpolates the remainder and adds the full $\pm cT(\mathbf q)$ back, so no dipole term with a foreign direction is interpolated. In this model the remainder is $S$ and the scheme is exact by construction; in a real crystal the remainder also holds the higher-multipole terms and the springs beyond second neighbours that the model omits.

\section*{Computed results}
\begin{verbatim}
max |dT| (1/a^3), N=3,4: grid 8e-15, Gamma limit 3e-09, kernel vs real space 1e-14
[100] N=4, qa=pi/N: dT_xx cross 3.652e-05, formula 3.643e-05 (1/a^3)
[100] N=6, qa=pi/N: dT_xx cross 4.624e-08, formula 4.601e-08 (1/a^3)
s=(0.5, 0.5): E_xy -0.07227; lattice dT_xy/4pi (same) N=4,8,16,64: -0.11897 -0.08441 -0.07533 -0.07246
s=(0.3, 0.7): E_xy -0.06507; lattice dT_xy/4pi (same) N=4,8,16,64: -0.09865 -0.07375 -0.06725 -0.06521
s=(1.5, 1.5): E_xy +0.04677; lattice dT_xy/4pi (same) N=4,8,16,64: +0.05638 +0.04778 +0.04691 +0.04678
E_xy(2.5,2.5) = +0.00828 (dimensionless)
gamma = -0.53265; lattice N=8,32,64: -0.55757 -0.53413 -0.53293
acoustic d(Ts-Tc)_xy/(pi qx qy), N=4: mixed -0.9598, plain -0.4598
acoustic d(Ts-Tc)_xy/(pi qx qy), N=5: mixed +0.9751, plain +0.4751
acoustic d(Ts-Tc)_xy/(pi qx qy), N=8: mixed -0.9902, plain -0.4902
acoustic d(Ts-Tc)_xy/(pi qx qy), N=9: mixed +0.9922, plain +0.4923
acoustic d(Ts-Tc)_xy/(pi qx qy), N=32: mixed -0.9992, plain -0.4993
acoustic d(Ts-Tc)_xy/(pi qx qy), N=33: mixed +0.9992, plain +0.4993
zone face qa=(pi,0.7,0), N=3: mixed T_xy -0.7498 (1/a^3), exact 4e-16
a=4.0 A, m=100,30 u, Z=1, eps=2, kL=12, kT=2, k2=4 N/m
c=1.8024 N/m, 4 pi c=22.650 N/m, s=42.667 N/m, mu=23.077 u, rho=3373.0 kg/m^3
Gamma: TO 160.71 cm^-1 (4.818 THz), LO 206.12 cm^-1 (6.179 THz)
[100] N=4 qa=pi/4 LO: exact 206.5009, mixed 206.5010 cm^-1
limit at s=(.5,.5): 4 pi c E=-1.6368 N/m, dLO -2.941, dTO +3.703 cm^-1
[110] N=4 s=.5: LO 201.35->197.39 (-3.961), TO 163.57->168.34 (+4.772) cm^-1
[110] N=8 s=.5: LO 204.85->201.66 (-3.196), TO 161.41->165.39 (+3.976) cm^-1
[110] N=16 s=.5: LO 205.80->202.80 (-3.005), TO 160.88->164.66 (+3.771) cm^-1
[110] N=64 s=.5: LO 206.10->203.16 (-2.945), TO 160.72->164.43 (+3.707) cm^-1
pi c/a = 14.156 GPa
[110] exact rho v^2: LA 47.12, TA(1-10) 32.53 GPa; v 3738, 3106 m/s
N=4: LA 33.53 (-13.59), TA 46.12 (+13.59) GPa; v 3153, 3698 m/s
N=5: LA 60.92 (+13.80), TA 18.73 (-13.80) GPa; v 4250, 2356 m/s
N=32: LA 32.97 (-14.14), TA 46.68 (+14.14) GPa; v 3127, 3720 m/s
N=33: LA 61.26 (+14.14), TA 18.39 (-14.14) GPa; v 4262, 2335 m/s
\end{verbatim}
